Mobility limited by vertical charge pairs near a two-dimensional channel

**Problem**

Electrons move in the plane z = 0, in a parabolic band of mass m whose spin and valley degeneracy is g. The surroundings have uniform relative permittivity κ. On one side of the plane lie vertical pairs of opposite unit charges: one charge at distance d from the plane, the other directly behind it at distance d + s. The pairs have areal density N and uncorrelated positions, and either charge may be the nearer one. The electron density is n and the electron gas is degenerate.

Scattering is elastic, stays within one valley, conserves spin, and is treated in the Born approximation. Hartree atomic units are used (ħ = e = m_e = 4πε₀ = 1).

(a) Leave out screening by the electrons. How does a pair scatter when the momentum transfer q is small, and how does the mobility then depend on n?

(b) Find the first correction in density.

(c) Restore screening, and find when the answer to (a) survives.

(d) Evaluate the results for m = 0.18, g = 2, κ = 20, d = 0.5 nm, s = 0.2 nm, N = 10¹³ cm⁻² and n = 10¹² cm⁻². These are rough values for monolayer InSe between HfO₂ layers, at 4 K.

**First estimate by scaling**

Let z̄ = d + s/2 be the mean distance of the pair. In the plane, the potentials of the two charges nearly cancel. What remains has size s/(κz̄²) over an area of about z̄². The product of height and area is

V₀ ~ s/κ,

from which z̄ has dropped out. An electron with wavelength much longer than z̄ senses only this product, so the pair acts as a contact scatterer. Its rate is the pair density times V₀² times the density of final states, which in two dimensions is proportional to m and independent of energy:

1/τ ~ N m s²/κ², μ = τ/m ~ κ²/(m² N s²).

No density appears. The first correction comes from the tail of the potential, which falls off only as 1/r³. The part beyond r ~ 1/k_F, where the phase of the electron wave varies, holds a share of order k_F z̄ of the product V₀. The relative correction should therefore be of this order, which grows as √n. A potential that decays rapidly, such as a Gaussian, would give only (k_F z̄)². The estimate leaves open the numerical factors and the effect of screening.

**Full solution within the model**

*The pair potential.* A unit charge at height z₀ has a potential whose in-plane Fourier component φ(q,z) obeys

φ″ − q²φ = −(4π/κ) δ(z − z₀).

The decaying solution is A exp(−q|z − z₀|). Its slope jumps by −2qA at z₀, and this must equal −4π/κ, so A = 2π/(κq). Adding the two charges gives the electron's potential energy at z = 0:

V(q) = ± (2π/κq) [e^(−qd) − e^(−q(d+s))].

The upper sign holds when the nearer charge is negative and repels the electron. To second order in q the bracket is

qs − (q²/2)[(d+s)² − d²] = qs − q²s(d + s/2) = qs(1 − q z̄).

Hence

V(q) = ± V₀ [1 − q z̄ + O(q²)], V₀ = 2πs/κ.

The 1/q terms of the single charges cancel and a constant remains, as for a contact potential. The same constant follows in real space from the integral of the potential over the plane:

(1/κ) ∫₀^∞ 2πr dr [(r²+d²)^(−1/2) − (r²+(d+s)²)^(−1/2)]
= (2π/κ) [√(r²+d²) − √(r²+(d+s)²)]₀^∞ = 2πs/κ.

The upper limit contributes zero and the lower one −[d − (d+s)] = s.

*The scattering rate.* In a sample of area A the matrix element is the sum of V(q)e^(−iq·R_j)/A over the pairs, each with its own sign. For uncorrelated positions the cross terms average to zero at q ≠ 0. The squared element is therefore N|V(q)|²/A, and the signs drop out.

A force F along the plane changes the distribution by δf = −τ F·v ∂f₀/∂E. On the energy circle this varies as the cosine of the angle to F. Scattering through θ returns, after the odd sine part has cancelled, a fraction cosθ of δf. Each event thus relaxes the current by 1 − cosθ, and the golden rule gives

1/τ = A ∫ d²k′/(2π)² · 2π (N/A)|V(q)|² δ(E′ − E)(1 − cosθ).

With k′dk′ = m dE′ and the symmetry θ → −θ,

1/τ = (Nm/π) ∫₀^π dθ (1 − cosθ)|V(q)|², q = 2k sin(θ/2).

The last relation follows from q² = 2k²(1 − cosθ). Spin and valley are conserved, so g does not enter the rate.

*The mobility.* The mean drift velocity is (g/n)∫ d²k/(2π)² v δf. Averaging over directions replaces the squared velocity component along F by v²/2 = E/m. The density of states is gm/2π, and in the degenerate gas −∂f₀/∂E selects E_F. The drift velocity is therefore

(F/n)(gm/2π)(E_F/m) τ(E_F) = Fτ(E_F)/m,

because n = gmE_F/2π. Thus μ = τ(E_F)/m.

*Answer to (a).* For constant |V| = V₀ the angular integral equals π, so

1/τ₀ = N m V₀²,

μ₀ = 1/(m² N V₀²) = κ²/(4π² m² N s²).

In SI units μ₀ = eħ³/(m² N V₀²) with V₀ = e²s/(2ε₀κ). The mobility is independent of density because both the density of states and the matrix element are constant. At this order τ does not depend on energy either, so μ₀ also holds without degeneracy, as long as the thermal wave numbers satisfy the same small-q condition.

*Answer to (b).* To first order |V|² = V₀²(1 − 2q z̄). The weighted mean of q is needed, with 1 − cosθ = 2sin²(θ/2):

(1/π)∫₀^π dθ (1 − cosθ) q = (4k/π) ∫₀^π sin³(θ/2) dθ = (4k/π)(4/3) = 16k/(3π).

The rate is lowered by the factor 1 − 32k_F z̄/(3π), and its inverse gives

μ = μ₀ [1 + (32/3π) k_F z̄ + …], k_F = √(4πn/g).

The coefficient is about 3.4, so a good plateau needs k_F z̄ well below 0.3.

*Answer to (c).* A weak static potential energy U(q) changes the electron density by −ΠU. The two terms of the linear response are equal after relabelling the momenta, so

Π = 2g P∫ d²k/(2π)² f_k/(E_{k+q} − E_k), E_{k+q} − E_k = (q²/2 + kq cosθ)/m,

where P marks the principal value. The angular integral of 1/(a + b cosθ) is 2π/√(a² − b²) for a > b and zero for 0 < a < b. Only k < q/2 contributes, and for q ≤ 2k_F all these states are filled:

Π = (gm/πq) ∫₀^(q/2) k dk/√(q²/4 − k²) = (gm/πq)(q/2) = gm/2π.

A direct momentum sum at q = k_F, with a small energy broadening, gave 0.994 of this value.

The induced density acts back through 2π/(κq). In the mean-field approximation U = V − (q_TF/q)U, so

U(q) = V(q) q/(q + q_TF), q_TF = 2πΠ/κ = gm/κ.

Screening removes the constant at small q. If q_TF ≫ 2k_F and k_F z̄ ≪ 1, then U² ≈ V₀²q²/q_TF². The weighted mean of q² is

(8k²/π) ∫₀^π sin⁴(θ/2) dθ = (8k²/π)(3π/8) = 3k²,

and therefore

μ → μ₀ q_TF²/(3k_F²) ∝ 1/n.

The density-independent result thus requires

q_TF ≪ 2k_F ≪ 1/z̄.

Such a window exists only if q_TF z̄ = gm z̄/κ ≪ 1, which asks for a light mass, a high permittivity and close pairs.

At very high density the factor e^(−qd) confines scattering to small angles. There θ ≈ q/k and 1 − cosθ ≈ q²/2k², so 1/τ ∝ k⁻³ and the mobility rises with density. Since it falls as 1/n at low density, the screened mobility must pass through a minimum.

**Numbers**

The pair length is 0.2 nm = 3.78 bohr, so V₀ = 2π × 3.78/20 = 1.19 hartree·bohr², or 0.0905 eV nm². The pair density is 2.80 × 10⁻⁴ bohr⁻². Hence

μ₀ = 1/(0.18² × 2.80 × 10⁻⁴ × 1.187²) = 7.8 × 10⁴ a.u. ≈ 3300 cm²/Vs,

with τ₀ = 0.34 ps. At n = 10¹² cm⁻² the Fermi wave number is 0.251 nm⁻¹. The Fermi energy is 13.3 meV against kT = 0.345 meV, so the gas is degenerate.

Here k_F z̄ = 0.150. The first-order factor is 1 + 3.395 × 0.150 = 1.51, while the full angular integral gives 1.66, or about 5500 cm²/Vs. The screening wave number is 0.340 nm⁻¹, so q_TF/(2k_F) = 0.68 is not small. Including screening raises the mobility by a further factor of 3.35, to about 18 500 cm²/Vs.

With all other parameters fixed, the zero-temperature ratios μ/μ₀ are:

n (cm⁻²): unscreened; screened
10¹¹: 1.17; 14.6
3 × 10¹¹: 1.32; 8.1
10¹²: 1.66; 5.6
3 × 10¹²: 2.38; 5.3
10¹³: 4.69; 7.9

The unscreened column approaches 1 at low density, as the derivation requires. The screened column has its minimum at 2.0 × 10¹² cm⁻², where μ = 5.2 μ₀. Around it the mobility changes little with density, but this is not the plateau of (a): it comes from two opposite trends and lies five times higher. The 1/n law is not reached in this range either. Between 10¹¹ and 3 × 10¹¹ cm⁻² the screened mobility falls by a factor of 1.8 instead of 3, mainly because q_TF/(2k_F) is only about 2 at the lower density. The decrease of V(q) with q, which raises the unscreened mobility by a factor of 1.12 over the same interval, also contributes.

Other neglected effects were sized at n = 10¹² cm⁻², each as a factor on the unscreened mobility of 5500 cm²/Vs.

*Beyond Born.* Phase shifts from the radial Schrödinger equation give 1.14 for repulsive pairs and 0.88 for attractive ones. For an equal mixture the mean rate is (1/1.14 + 1/0.88)/2 ≈ 1.01 times the Born rate, so the two errors nearly cancel at this density. At lower densities they do not: without screening, the same mean rate is 1.05 times the Born rate at 10¹¹ cm⁻² and 1.12 times at 10¹⁰ cm⁻². In two dimensions the Born approximation for an unscreened contact scatterer fails logarithmically as k → 0, so the plateau of (a) is a result within that approximation, not the exact low-density limit. Treating the collisions as independent also requires k_F times the mean free path to be well above 1. Without screening this product is about 23 at 10¹² cm⁻², but only 1.6 at 10¹¹ cm⁻² and 0.15 at 10¹⁰ cm⁻². At the two lower densities the unscreened values therefore show what the formulas give, not a realistic mobility. With the pair weakened to 2% of its strength, the phase-shift rate averaged over both signs agreed with the Born rate to about one part in 10⁵. This tests the rate formula with its prefactor. For the screened pair at zero temperature the mean rate is about 1.02 times the Born rate at 10¹² cm⁻² but about 1.14 times at 10¹¹ cm⁻², so the screened column also loses accuracy at low density.

*Permittivity of the layer.* Let the channel be the middle of a layer of thickness t = 0.8 nm and permittivity 8, with the pairs in the oxide. Only the even part of the potential, C cosh(qz), counts at the centre. Put h = qt/2, and let a be the amplitude of the incident potential at the layer's face. Half of it belongs to the even part, together with an outgoing part B. Continuity of the potential and of permittivity times slope gives

a/2 + B = C cosh h, 20(a/2 − B) = 8C sinh h.

Eliminating B gives a = C(cosh h + 0.4 sinh h). In a uniform medium C = a e^(−h), so V(q) is multiplied by e^h/(cosh h + 0.4 sinh h) ≈ 1 + 0.6h. V₀ is unchanged, but scattering at finite q is stronger, and the mobility factor is 0.84. This factor holds only without screening. The layer also strengthens the repulsion between the electrons, and with it their screening. With both effects included in the mean-field approximation, the layer raises the screened mobility by a factor of about 1.09, to about 20 000 cm²/Vs.

These factors assume an isotropic layer, whereas InSe is a layered crystal. The screened factor is sensitive to this. With assumed permittivities of 10 along the plane and 6 across it, it rises from 1.09 to about 1.25, while the unscreened factor moves only from 0.84 to 0.88.

*Band shape and temperature.* In a two-band model of Dirac type with a rough gap of 2 eV, the heavier mass at the Fermi level alone gives 0.97; including the overlap of the initial and final states brings the factor to 0.99. Thermal averaging changes the mobility by 0.05% at 4 K but gives a factor of 1.71 at 300 K. Since τ is independent of energy for constant V, this factor comes from the decrease of V(q) with q, which favours the faster electrons. Both numbers hold only without screening. Heat weakens the screening, first near q = 2k_F, so the screened mobility falls instead. At 10¹² cm⁻² it is multiplied by about 0.98 at 4 K and 0.63 at 300 K. At 10¹¹ cm⁻² it is multiplied by about 0.68 already at 4 K, which turns the tabulated 14.6 into about 10.

**Comparison of the two**

The scaling estimate has the correct dependence on κ, m, N and s, and it correctly finds no dependence on n at leading order. Its value is too large by 4π² ≈ 39: it would give about 1.3 × 10⁵ cm²/Vs instead of 3300. The whole factor comes from the 2π in V₀, which enters squared. In the rate, the 2π of the golden rule cancels the 2π in the density of states m/2π. The estimate also finds the √n form of the first correction, but not its coefficient of 3.4. That coefficient turns a seemingly harmless k_F z̄ = 0.15 into a correction of 50% at first order.

What the estimate leaves out is the condition on screening. In the example q_TF z̄ = 0.20, so the allowed window is nearly closed: no density makes both q_TF/(2k_F) and k_F z̄ very small. The ideal μ₀ is then a reference value for the strength of the pairs, not a prediction of the mobility.

For a real InSe channel the mass and the layer thickness used here are plausible rough values, while N, d and s are assumptions. The nearer charge lies only 0.1 nm from the face of the layer, and the pair is about as long as a Hf–O bond. At such distances a bulk permittivity is not reliable, so s/κ is best read as an effective strength of the pair, to be found from experiment or an atomistic calculation. The value of μ₀ varies as 1/N and as the inverse square of this strength. Of the effects sized here at 10¹² cm⁻² and 4 K, screening matters most: including it moves the result from about 5500 to 18 500 cm²/Vs at 10¹² cm⁻². If a channel had a mobility of 10³ cm²/Vs at this density and temperature, pairs at the assumed density would, within this model, supply only about 5% of the scattering rate, and something else would be the main limit. Unpaired charges, phonons, roughness, nearby gates, correlations between pairs and the finite spread of the wave function across the layer are all left out. The mean-field screening also neglects exchange between the electrons. A simple Hubbard correction for it, which replaces q_TF by q_TF[1 − G(q)] with G = q/(g√(q² + k_F²)) in the potential felt by an electron (other common forms of G move the result by about 12% either way), weakens the screening, lowers the 18 500 cm²/Vs to about 12 000, and raises the share of 5% to about 8%. All the computed mobilities describe scattering by the pairs alone.

Computed results

```
INPUTS (rough, InSe monolayer between HfO2)
mass = 0.18 m_e, g = 2, kappa = 20.0
d = 0.50 nm, s = 0.20 nm, zbar = 0.60 nm
pair density N = 1.0e+13 cm^-2
carrier density n = 1.0e+12 cm^-2
layer: 0.8 nm, eps 8.0, gap 2.0 eV
IDEAL LIMIT
V0 = 1.1873 hartree bohr^2 = 0.0905 eV nm^2
mu0 = 7.8180e+04 a.u. = 3326 cm^2/Vs
tau0 = 0.340 ps
SCALES AT n
k_F = 0.2507 nm^-1, q_TF = 0.3402 nm^-1
E_F = 13.30 meV
kT at 4 K = 0.345 meV
kT at 300 K = 25.85 meV
k_F zbar = 0.1504, 2 k_F (d+s) = 0.3509
q_TF/(2 k_F) = 0.6785, q_TF zbar = 0.2041
k_F times mean free path, mu0: 13.8
MOBILITY AGAINST DENSITY (cm^2/Vs)
n (cm^-2) | k_F (nm^-1) | unscreened | /mu0 | screened | /mu0
1e+11 | 0.0793 | 3907 | 1.175 | 48693 | 14.640
3e+11 | 0.1373 | 4391 | 1.320 | 27025 | 8.125
1e+12 | 0.2507 | 5508 | 1.656 | 18463 | 5.551
3e+12 | 0.4342 | 7901 | 2.375 | 17731 | 5.331
1e+13 | 0.7927 | 15614 | 4.694 | 26195 | 7.876
screened minimum at n = 2.00e+12 cm^-2
screened minimum mobility = 17313 cm^2/Vs = 5.205 mu0
NEGLECTED EFFECTS AT n (mobility factors)
finite q, full integral: 1.6560
finite q, first order only: 1.5106
screening, on top of finite q: 3.3521
beyond Born, repulsive pair: 1.1435
beyond Born, attractive pair: 0.8776
layer permittivity mismatch: 0.8377
nonparabolic band: 0.9741
thermal smearing, 4 K: 1.0005
thermal smearing, 300 K: 1.7110
CHECKS
Born parameter mass V0/2 = 0.1069
weak-pair wave rate / Born rate = 1.00001
density slope: numeric 3.3954, 32/(3 pi) 3.3953
static response / (g m/2 pi) at q = k_F: 0.9942
```
